**Step-edge barriers in adatom- and vacancy-island shrinkage**

The program tests the current \(Q=2\pi D|\Delta c|/[\ln(R/r)+X]\) between an island of radius \(r\) and an outer step of radius \(R\), where \(D\) is the adatom diffusivity and \(\Delta c\) the difference of equilibrium densities. For an ascending outer step, \(X=0\) for an adatom island and \(X=\ell/r\) for a vacancy island; a descending outer step adds \(\ell/R\). The barrier length is \(\ell=b(1/s-1)\), with row spacing \(b\) and edge-hop factor \(s\). This is the value for a straight edge; for a round rim on a lattice of spacing \(a\), \(b\) is replaced by \(\pi a/4\). The program solves a triangular-lattice hopping network in four geometries and asserts that the reduced resistance \(2\pi D|\Delta c|/Q\) agrees with the round-rim formula within \(a/r+a/R\). It also asserts that the vacancy-island floor has uniform density, that the barrier leaves adatom-island decay to an ascending step unchanged, and that the edge length, chemical potentials and small-curvature lifetime ratio agree with separate calculations. For rough parameters typical of Ag(111) at 300 K, shrinking from 10 to 5 nm takes 1.18 h for the adatom island and 5.67 h for the vacancy island. Removing the barrier reduces the time ratio from 4.81 to 1.32; the remainder comes from curvature.

## Numerical check

```python
"""
Result under test: a step-edge barrier slows the filling of vacancy islands,
but not the decay of adatom islands whose sink is an ascending step.
For an island of radius r inside a step of radius R the atom current is
    Q = 2 pi D |density difference| / [ln(R/r) + X],
X = 0 for an adatom island and ell/r for a vacancy island;
a descending outer step adds ell/R to X.
D: adatom diffusivity; c0: adatom density at a straight step;
gamma: step free energy per length; Omega: area per atom;
lambda = gamma Omega/kT; s = exp(-barrier/kT);
ell = row_spacing (1/s - 1): length equivalent to the edge barrier.
inner = +1 means adatom island, -1 vacancy island.
outer = +1 means ascending outer step, -1 descending outer step.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

KB = constants.k / constants.e


def lattice_network(r, R, inner, outer, s):
    """Steady hopping on a triangular lattice, lengths in lattice spacings.

    Inner-step density is 1 and outer-step density is 0.
    Returns reduced resistance, largest floor deviation and rim bond count.
    """
    m = int(np.ceil(1.2 * (R + 4)))
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1),
                       indexing="ij")
    distance = np.hypot(i + j / 2, np.sqrt(3) * j / 2)
    present = distance < R + 3
    number = -np.ones(present.shape, dtype=int)
    number[present] = np.arange(present.sum())
    rho = distance[present]
    height = np.where(rho < r, inner, np.where(rho > R, outer, 0))
    ii, jj = i[present] + m, j[present] + m
    starts, ends = [], []
    for di, dj in ((1, 0), (0, 1), (-1, 1)):
        ni, nj = ii + di, jj + dj
        valid = ((ni >= 0) & (ni < 2 * m + 1)
                 & (nj >= 0) & (nj < 2 * m + 1))
        first = np.flatnonzero(valid)
        second = number[ni[valid], nj[valid]]
        keep = second >= 0
        starts.append(first[keep])
        ends.append(second[keep])
    p, q = np.concatenate(starts), np.concatenate(ends)
    crosses = height[p] != height[q]
    rate = np.where(crosses, s, 1.0)
    n = len(rho)
    weights = coo_matrix((np.r_[rate, rate], (np.r_[p, q], np.r_[q, p])),
                         shape=(n, n)).tocsr()
    laplacian = (diags(np.asarray(weights.sum(axis=1)).ravel())
                 - weights).tocsr()
    step_site = np.zeros(n, dtype=bool)
    lower = np.where(height[p] < height[q], p, q)
    step_site[lower[crosses]] = True
    inner_step = step_site & (rho < (r + R) / 2)
    density = np.zeros(n)
    density[inner_step] = 1.0
    free = np.flatnonzero(~step_site)
    fixed = np.flatnonzero(step_site)
    density[free] = spsolve(laplacian[free][:, free].tocsc(),
                            -laplacian[free][:, fixed] @ density[fixed])
    current = (laplacian @ density)[inner_step].sum()
    # Triangular-lattice sheet conductance is sqrt(3) times the bond rate.
    resistance = 2 * np.pi * np.sqrt(3) / current
    floor_deviation = np.max(np.abs(density[rho < r] - 1.0))
    rim_bonds = np.sum(crosses & (np.minimum(rho[p], rho[q]) < r))
    return resistance, floor_deviation, rim_bonds


# Lattice tests: the same local hopping rule is used in all geometries.
r_lat, R_lat, s_lat = 10.0, 36.0, 0.02
round_ell = np.pi / 4 * (1 / s_lat - 1)
position_tolerance = 1 / r_lat + 1 / R_lat  # one spacing at each step
lattice_results = {}
for inner in (1, -1):
    for outer in (1, -1):
        for s in (1.0, s_lat):
            found, floor_dev, bonds = lattice_network(
                r_lat, R_lat, inner, outer, s)
            edge_length = np.pi / 4 * (1 / s - 1)
            expected = (np.log(R_lat / r_lat)
                        + (inner < 0) * edge_length / r_lat
                        + (outer < 0) * edge_length / R_lat)
            assert abs(found - expected) < position_tolerance, (
                inner, outer, s, found, expected)
            lattice_results[inner, outer, s] = (found, expected)
            if inner < 0:
                assert floor_dev < 1e-9
# Counted rim bonds agree with the mean for a round triangular-lattice rim.
assert abs(bonds / (8 * np.sqrt(3) * r_lat) - 1) < 0.03
assert np.isclose(lattice_results[1, 1, 1.0][0],
                  lattice_results[1, 1, s_lat][0], rtol=1e-9)
assert (lattice_results[-1, 1, s_lat][0]
        > 2 * lattice_results[-1, 1, 1.0][0])

# Current ratio, including unequal curvature driving on the two islands.
x_lat = 0.3
ratio_lattice = (np.expm1(x_lat) / lattice_results[1, 1, s_lat][0]
                 / (-np.expm1(-x_lat) / lattice_results[-1, 1, s_lat][0]))
ratio_formula = np.exp(x_lat) * (
    1 + round_ell / (r_lat * np.log(R_lat / r_lat)))
# One-spacing uncertainty is about ten percent of the logarithm here.
assert abs(ratio_lattice / ratio_formula - 1) < 0.13

# Barrier-limited conductance is proportional to radius. Discrete row
# counts at the smaller radius differ from a smooth circle by five percent.
small_resistance = lattice_network(5.0, R_lat, -1, 1, 0.001)[0]
large_resistance = lattice_network(10.0, R_lat, -1, 1, 0.001)[0]
radius_scaling = small_resistance / large_resistance
assert abs(radius_scaling - 2) < 0.15

# Straight close-packed edge: solve row densities and extrapolate to the step.
rows = 30
chain = np.zeros((rows, rows))
source = np.zeros(rows)
for row in range(rows):
    left = 2 * s_lat if row == 0 else 2.0
    right = 2.0
    chain[row, row] = left + right
    if row > 0:
        chain[row, row - 1] = -left
    if row < rows - 1:
        chain[row, row + 1] = -right
    else:
        source[row] = right
row_density = np.linalg.solve(chain, source)
slope = row_density[1] - row_density[0]
edge_rows = (row_density[0] - slope) / slope
assert np.isclose(edge_rows, 1 / s_lat - 1, rtol=1e-9)

# Rough parameters in the regime of Ag(111).
T = 300.0                 # K
A = 0.289                 # nm, surface lattice spacing
OMEGA = np.sqrt(3) / 2 * A**2
ROW = np.sqrt(3) / 2 * A
ATTEMPT = 1e13            # 1/s
E_DIFF = 0.10             # eV
E_ADATOM = 0.65           # eV, from step to terrace
E_EDGE = 0.13             # eV, extra barrier at a descending edge
GAMMA = 0.75              # eV/nm
E_VAC_FORM = 0.65         # eV, single surface vacancy
E_VAC_MOVE = 0.55         # eV
R_OUT = 50.0              # nm
R_START, R_END = 10.0, 5.0


def transport(temp=T, barrier=E_EDGE, tension=GAMMA):
    kt = KB * temp
    diffusivity = ATTEMPT * A**2 / 4 * np.exp(-E_DIFF / kt)
    density = np.exp(-E_ADATOM / kt) / OMEGA
    lam = tension * OMEGA / kt
    ell = ROW * np.expm1(barrier / kt)
    return diffusivity, density, lam, ell


def atom_current(inner, r, temp=T, barrier=E_EDGE, tension=GAMMA,
                 outer=1, curved_ring=False, ell_factor=1.0, ell_low=0.0):
    diffusivity, density, lam, ell = transport(temp, barrier, tension)
    ell *= ell_factor
    outer_exponent = -outer * lam / R_OUT if curved_ring else 0.0
    drive = inner * (np.exp(inner * lam / r) - np.exp(outer_exponent))
    inner_length = ell if inner < 0 else ell_low
    outer_length = ell if outer < 0 else ell_low
    resistance = (np.log(R_OUT / r) + inner_length / r
                  + outer_length / R_OUT)
    return 2 * np.pi * diffusivity * density * drive / resistance


def shrink_time(inner, start=R_START, end=R_END, **options):
    return quad(lambda r: 2 * np.pi * r
                / (OMEGA * atom_current(inner, r, **options)),
                end, start, epsabs=0, epsrel=1e-9)[0]


D, C0, LAM, ELL = transport()

# Chemical potentials from changing the number of atoms by one.
def line_energy(count):
    return 2 * GAMMA * np.sqrt(np.pi * OMEGA * count)


atoms_start = np.pi * R_START**2 / OMEGA
island_mu = line_energy(atoms_start + 1) - line_energy(atoms_start)
hole_mu = line_energy(atoms_start - 1) - line_energy(atoms_start)
assert np.isclose(island_mu, GAMMA * OMEGA / R_START, rtol=1e-3)
assert np.isclose(hole_mu, -GAMMA * OMEGA / R_START, rtol=1e-3)

# Full-lifetime ratio in the small-curvature-driving limit.
weak = GAMMA * 1e-6
life_ratio = (shrink_time(-1, end=0.01, tension=weak)
              / shrink_time(1, end=0.01, tension=weak))
life_formula = 1 + 3 * ELL / (
    2 * R_START * (np.log(R_OUT / R_START) + 1 / 3))
assert np.isclose(life_ratio, life_formula, rtol=1e-4)


def linear_time(inner):
    def primitive(r):
        value = r**3 * np.log(R_OUT / r) / 3 + r**3 / 9
        return value + (ELL * r**2 / 2 if inner < 0 else 0)
    return ((primitive(R_START) - primitive(R_END))
            / (OMEGA * D * C0 * LAM))


for inner in (1, -1):
    assert np.isclose(shrink_time(inner, tension=weak) * 1e-6,
                      linear_time(inner), rtol=1e-4)

# Greatest diffusion length that competes with the edge length.
radii = np.linspace(0.01, R_OUT, 50001)
largest_diffusion_length = np.max(radii * np.log(R_OUT / radii))
assert np.isclose(largest_diffusion_length, R_OUT / np.e, rtol=1e-6)
assert ELL > largest_diffusion_length

time_island = shrink_time(1)
time_hole = shrink_time(-1)
time_hole_free = shrink_time(-1, barrier=0.0)
time_plate = shrink_time(1, outer=-1)
time_plate_free = shrink_time(1, outer=-1, barrier=0.0)
assert np.isclose(time_island, shrink_time(1, barrier=0.0), rtol=1e-9)
assert time_hole / time_hole_free > time_plate / time_plate_free > 1

curvature_factor = np.exp(LAM / R_START)
barrier_factor = 1 + ELL / (R_START * np.log(R_OUT / R_START))
current_ratio = atom_current(1, R_START) / atom_current(-1, R_START)
assert np.isclose(current_ratio, curvature_factor * barrier_factor)

# Single vacancies leave the hole rim in parallel with adatom filling.
vacancy_transport = (ATTEMPT * A**2 / 4 / OMEGA
                     * np.exp(-(E_VAC_FORM + E_VAC_MOVE) / (KB * T)))
vacancy_current = (2 * np.pi * vacancy_transport
                   * np.expm1(LAM / R_START) / np.log(R_OUT / R_START))
vacancy_fraction = vacancy_current / atom_current(-1, R_START)
assert vacancy_fraction < 0.01
quasistatic_fraction = R_OUT**2 / D / time_island
assert quasistatic_fraction < 0.01

print("LATTICE TEST: reduced resistances are dimensionless")
print(f"radii {r_lat:.0f}, {R_lat:.0f} spacings; edge factor s = {s_lat:.2f}")
for inner, outer, label in (
        (1, 1, "adatom island, ascending outer step"),
        (1, -1, "adatom island, descending outer step"),
        (-1, 1, "vacancy island, ascending outer step"),
        (-1, -1, "vacancy island, descending outer step")):
    no_barrier = lattice_results[inner, outer, 1.0][0]
    found, expected = lattice_results[inner, outer, s_lat]
    print(f"{label}: s=1 {no_barrier:.3f}; "
          f"s={s_lat:.2f} {found:.3f}, formula {expected:.3f}")
print(f"formula without barrier: {np.log(R_lat / r_lat):.3f}")
print(f"allowed step-position error: {position_tolerance:.3f}")
print(f"barrier-limited conductance, radius 10 / 5: {radius_scaling:.3f}")
print("EXAMPLE: rough parameters typical of Ag(111)")
print(f"temperature: {T:.0f} K; kT: {KB * T:.5f} eV")
print(f"lattice spacing: {A:.3f} nm; row spacing: {ROW:.4f} nm")
print(f"area per atom: {OMEGA:.5f} nm2; attempt rate: {ATTEMPT:.1e} 1/s")
print(f"diffusion barrier: {E_DIFF:.2f} eV")
print(f"adatom formation energy: {E_ADATOM:.2f} eV")
print(f"extra step-edge barrier: {E_EDGE:.2f} eV")
print(f"step free energy: {GAMMA:.2f} eV/nm")
print(f"start, end, outer radii: {R_START:.0f}, {R_END:.0f}, {R_OUT:.0f} nm")
print(f"adatom diffusivity: {D:.3e} nm2/s")
print(f"straight-step adatom density: {C0:.3e} 1/nm2")
print(f"edge hop factor s: {np.exp(-E_EDGE / (KB * T)):.5f}")
print(f"capillary length lambda: {LAM:.3f} nm")
print(f"edge-barrier length ell: {ELL:.2f} nm")
print(f"largest r ln(R/r): {largest_diffusion_length:.2f} nm")
print(f"atoms in starting island: {atoms_start:.0f}")
print(f"curvature factor at start: {curvature_factor:.3f}")
print(f"barrier factor at start: {barrier_factor:.3f}")
print(f"current ratio at start: {current_ratio:.3f}")
for radius in (R_START, R_END):
    qi, qh = atom_current(1, radius), atom_current(-1, radius)
    print(f"r={radius:.0f} nm currents, island/hole: "
          f"{qi:.4f} / {qh:.4f} atoms/s")
    print(f"r={radius:.0f} nm area loss, island/hole: "
          f"{OMEGA * qi:.5f} / {OMEGA * qh:.5f} nm2/s")
print(f"island shrinking time: {time_island:.0f} s = {time_island/3600:.2f} h")
print(f"hole shrinking time: {time_hole:.0f} s = {time_hole/3600:.2f} h")
print(f"hole/island time ratio: {time_hole / time_island:.3f}")
print(f"hole time without barrier: {time_hole_free:.0f} s")
print(f"no-barrier hole/island ratio: {time_hole_free / time_island:.3f}")
print(f"barrier slowing of hole: {time_hole / time_hole_free:.3f}")
print(f"barrier slowing of island on plate: {time_plate/time_plate_free:.3f}")
print(f"linearized times, island/hole: "
      f"{linear_time(1):.0f} / {linear_time(-1):.0f} s")
print(f"small-lambda full-lifetime ratio: {life_formula:.3f}")
for temp in (250.0, 350.0):
    ratio = shrink_time(-1, temp=temp) / shrink_time(1, temp=temp)
    print(f"time ratio at {temp:.0f} K: {ratio:.3f}")
print("NEGLECTED EFFECTS")
for barrier in (0.11, 0.15):
    ratio = shrink_time(-1, barrier=barrier) / time_island
    print(f"time ratio with {barrier:.2f} eV edge barrier: {ratio:.3f}")
curved_island = shrink_time(1, curved_ring=True)
curved_hole = shrink_time(-1, curved_ring=True)
print(f"curved-ring time factors, island/hole: "
      f"{curved_island/time_island:.3f} / {curved_hole/time_hole:.3f}")
round_factor = (np.pi / 4) / (np.sqrt(3) / 2)
round_time = shrink_time(-1, ell_factor=round_factor)
print(f"round-rim hole time factor: {round_time / time_hole:.3f}")
low_time = shrink_time(1, ell_low=ROW)
print(f"one-row lower attachment length, island time factor: "
      f"{low_time / time_island:.3f}")
print(f"vacancy formation, migration: {E_VAC_FORM:.2f}, {E_VAC_MOVE:.2f} eV")
print(f"single-vacancy/adatom filling current: {vacancy_fraction:.2e}")
print(f"diffusion time/island shrinking time: {quasistatic_fraction:.2e}")
print("every check passed")
```

Running it gives:

```
LATTICE TEST: reduced resistances are dimensionless
radii 10, 36 spacings; edge factor s = 0.02
adatom island, ascending outer step: s=1 1.210; s=0.02 1.210, formula 1.281
adatom island, descending outer step: s=1 1.236; s=0.02 2.309, formula 2.350
vacancy island, ascending outer step: s=1 1.304; s=0.02 5.175, formula 5.129
vacancy island, descending outer step: s=1 1.330; s=0.02 6.274, formula 6.198
formula without barrier: 1.281
allowed step-position error: 0.128
barrier-limited conductance, radius 10 / 5: 2.083
EXAMPLE: rough parameters typical of Ag(111)
temperature: 300 K; kT: 0.02585 eV
lattice spacing: 0.289 nm; row spacing: 0.2503 nm
area per atom: 0.07233 nm2; attempt rate: 1.0e+13 1/s
diffusion barrier: 0.10 eV
adatom formation energy: 0.65 eV
extra step-edge barrier: 0.13 eV
step free energy: 0.75 eV/nm
start, end, outer radii: 10, 5, 50 nm
adatom diffusivity: 4.363e+09 nm2/s
straight-step adatom density: 1.664e-10 1/nm2
edge hop factor s: 0.00655
capillary length lambda: 2.098 nm
edge-barrier length ell: 37.97 nm
largest r ln(R/r): 18.39 nm
atoms in starting island: 4343
curvature factor at start: 1.233
barrier factor at start: 3.359
current ratio at start: 4.144
r=10 nm currents, island/hole: 0.6618 / 0.1597 atoms/s
r=10 nm area loss, island/hole: 0.04787 / 0.01155 nm2/s
r=5 nm currents, island/hole: 1.0332 / 0.1580 atoms/s
r=5 nm area loss, island/hole: 0.07473 / 0.01143 nm2/s
island shrinking time: 4241 s = 1.18 h
hole shrinking time: 20399 s = 5.67 h
hole/island time ratio: 4.810
hole time without barrier: 5582 s
no-barrier hole/island ratio: 1.316
barrier slowing of hole: 3.654
barrier slowing of island on plate: 1.413
linearized times, island/hole: 4880 / 17802 s
small-lambda full-lifetime ratio: 3.932
time ratio at 250 K: 11.528
time ratio at 350 K: 2.892
NEGLECTED EFFECTS
time ratio with 0.11 eV edge barrier: 2.916
time ratio with 0.15 eV edge barrier: 8.916
curved-ring time factors, island/hole: 0.881 / 1.212
round-rim hole time factor: 0.932
one-row lower attachment length, island time factor: 1.020
vacancy formation, migration: 0.65, 0.55 eV
single-vacancy/adatom filling current: 1.14e-07
diffusion time/island shrinking time: 1.35e-10
every check passed
```
